**Electron density before an absorbing wall: the error-function factor**

For a collisionless sheath with a monotonic potential, the electron density is n_e = N exp(−ψ) F(χ), with F(χ) = [1 + erf(√χ)]/2. Here N is the density of the full Maxwellian whose incoming half enters the sheath, ψ is the potential drop from the sheath edge in units of T/e, η is its value at the wall, and χ = η − ψ. Relative to a Boltzmann law with the same edge density, the wall value is 1/[1 + erf(√η)], which tends to one half for a large wall drop. The program asserts the density, flux and momentum formulas against velocity quadratures, and the density against electron orbits integrated with absorption at the wall; the largest orbit discrepancy is 0.46%. It also asserts the near-wall square-root rise, the marginal ion speed and the sheath profile, the last by direct integration of Poisson's equation. For a floating surface in a 3 eV argon plasma the output gives a 14.0 V drop and a wall ratio of 0.5006, while the wall field changes by only 0.2%. Halving the incoming tail lowers the wall ratio to 0.25, and 20% reflection raises it to 0.60.

## Program and output

```python
"""
Result under test: electrons in a collisionless sheath before an absorbing wall have
    n_e = N exp(-psi) F(chi),   F(chi) = [1 + erf(sqrt(chi))]/2.
psi = -e*phi/T : potential drop from the sheath edge, in units of T/e
eta            : value of psi at the wall;  chi = eta - psi
N              : density of the full Maxwellian whose incoming half enters
n0             : actual electron density at the sheath edge, n0 = N F(eta)
F/F(eta)       : density relative to the plain Boltzmann law n0 exp(-psi)
Extension: incoming electrons able to reach the wall are scaled by 'tail',
and the wall reflects a fraction 'refl' of them specularly.
Velocities are in units of sqrt(T/m), positive towards the wall.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import erf, erfc

# ---------- derived formulas ----------
def factor(chi, tail=1.0, refl=0.0):
    root = np.sqrt(chi)
    return erf(root) + tail * (1 + refl) * erfc(root) / 2

def ion_energy_ratio(eta, tail=1.0, refl=0.0):
    """Marginal M*u0^2/T for cold ions at the sheath edge."""
    value = factor(eta, tail, refl)
    slope = (1 - tail * (1 + refl) / 2) * np.exp(-eta) / np.sqrt(np.pi * eta)
    return value / (value + slope)

def electron_flux(eta, tail=1.0, refl=0.0):
    """Net flux divided by N sqrt(T/m)."""
    return tail * (1 - refl) * np.exp(-eta) / np.sqrt(2 * np.pi)

def pressure(psi, eta):
    """Normal momentum flux divided by N T, for an absorbing wall."""
    chi = eta - psi
    return np.exp(-psi) * factor(chi) - np.exp(-eta) * np.sqrt(chi / np.pi)

def floating_drop(mass_ratio, tail=1.0, refl=0.0):
    def imbalance(eta):
        speed = np.sqrt(ion_energy_ratio(eta, tail, refl) / mass_ratio)
        return (electron_flux(eta, tail, refl)
                / factor(eta, tail, refl) / speed - 1)
    return brentq(imbalance, 0.3, 12.0, xtol=1e-13)

# ---------- moments from the velocity distribution itself ----------
def moment(power, psi, eta, tail=1.0, refl=0.0):
    cut = np.sqrt(2 * (eta - psi))
    def integrand(v):
        return v**power * np.exp(-psi - v * v / 2) / np.sqrt(2 * np.pi)
    def piece(a, b):
        return quad(integrand, a, b, epsabs=1e-13, epsrel=1e-11)[0]
    return (piece(-cut, cut) + tail * piece(cut, cut + 12)
            + tail * refl * piece(-cut - 12, -cut))

# ---------- inputs: rough typical argon etching plasma ----------
Te = 3.0                    # eV
n0_cm = 1e11                # cm^-3
pressure_mTorr = 10.0
gas_K = 400.0
chamber_cm = 20.0
sigma_en_cm2 = 1e-15        # rough electron-neutral cross section
sigma_in_cm2 = 1e-14        # rough ion-neutral cross section
tail_try, refl_try = 0.5, 0.2
ion_mass = 39.95 * const.atomic_mass
mass_ratio = ion_mass / const.m_e
T_joule = Te * const.e
n0 = n0_cm * 1e6

eta = floating_drop(mass_ratio)
ion_ratio = ion_energy_ratio(eta)
u0 = np.sqrt(ion_ratio * T_joule / ion_mass)
debye = np.sqrt(const.epsilon_0 * T_joule / (n0 * const.e**2))
edge_factor = factor(eta)

# ---------- test: velocity moments ----------
for drop in (0.5, 2.0, eta):
    for psi in (0.0, 0.4 * drop, 0.95 * drop, drop):
        for tail, refl in ((1, 0), (tail_try, 0), (1, refl_try), (0.6, 0.3)):
            density = moment(0, psi, drop, tail, refl)
            flux = moment(1, psi, drop, tail, refl)
            formula = np.exp(-psi) * factor(drop - psi, tail, refl)
            assert abs(density / formula - 1) < 1e-8
            assert abs(flux / electron_flux(drop, tail, refl) - 1) < 1e-7
        assert abs(moment(2, psi, drop) / pressure(psi, drop) - 1) < 1e-8
wall_speed = moment(1, eta, eta) / moment(0, eta, eta)
assert abs(wall_speed - np.sqrt(2 / np.pi)) < 1e-8

# ---------- test: one half is the limit of a large wall drop ----------
def wall_ratio_from_velocities(drop):
    return moment(0, drop, drop) * np.exp(drop) / moment(0, 0, drop)
assert abs(wall_ratio_from_velocities(12.0) - 0.5) < 1e-5
assert wall_ratio_from_velocities(0.5) > 0.58

# ---------- test: square-root rise next to the wall ----------
small = 1e-4
rise = moment(0, eta - small, eta) / moment(0, eta, eta) - 1
assert abs(rise / (2 * np.sqrt(small / np.pi)) - 1) < 0.02

# ---------- test: marginal ion speed at the edge ----------
for drop, tail, refl in ((1.0, 1, 0), (1.0, 0.5, 0), (2.0, 1, 0.2)):
    psi = 1e-3
    electrons = moment(0, psi, drop, tail, refl) / moment(0, 0, drop, tail, refl)
    critical = ion_energy_ratio(drop, tail, refl)
    fast = 1 / np.sqrt(1 + 2 * psi / (1.01 * critical))
    slow = 1 / np.sqrt(1 + 2 * psi / (0.99 * critical))
    assert fast > electrons > slow

# ---------- test: density from electron orbits ----------
# Prescribed monotonic drop psi(z) = eta*(z+z^2)/2 on 0<z<1.  Electrons enter
# at z=0, leave there after turning back, or vanish at the wall z=1.
cells, step, speeds = 40, 5e-4, 4000
dv = 7.0 / speeds
velocity = (np.arange(speeds) + 0.5) * dv
weight = velocity * np.exp(-velocity**2 / 2) / np.sqrt(2 * np.pi) * dv
position = np.zeros(speeds)
orbit_density = np.zeros(cells)
for _ in range(20000):
    position = position + velocity * step / 2
    inside = (position >= 0) & (position < 1)
    position, velocity, weight = position[inside], velocity[inside], weight[inside]
    orbit_density += np.bincount((position * cells).astype(int),
                                 weights=weight * step * cells, minlength=cells)
    velocity = velocity - eta * (0.5 + position) * step
    position = position + velocity * step / 2
    inside = (position >= 0) & (position < 1)
    position, velocity, weight = position[inside], velocity[inside], weight[inside]
    if position.size == 0:
        break
assert position.size == 0
z = ((np.arange(cells * 200) + 0.5) / (cells * 200)).reshape(cells, 200)
psi_z = eta * (z + z * z) / 2
formula_density = np.mean(np.exp(-psi_z) * factor(eta - psi_z), axis=1)
plain_density = np.mean(np.exp(-psi_z), axis=1)
orbit_error = np.max(np.abs(orbit_density / formula_density - 1))
# Finite time step and cell crossing counts limit the orbit density to about 1%.
assert orbit_error < 0.02
assert orbit_density[-1] / plain_density[-1] < 0.75

# ---------- sheath profile from momentum balance ----------
def field_energy(psi):
    """Field energy density divided by n0 T, zero field at the edge."""
    ions = ion_ratio * (np.sqrt(1 + 2 * psi / ion_ratio) - 1)
    electrons = (pressure(0.0, eta) - pressure(psi, eta)) / edge_factor
    return ions - electrons

def wall_distance(psi):
    """Distance from the wall in Debye lengths."""
    return quad(lambda p: 1 / np.sqrt(2 * field_energy(p)), psi, eta,
                epsabs=1e-11, epsrel=1e-10)[0]

def poisson(distance, state):
    psi, slope = state
    chi = max(eta - psi, 0.0)
    ions = 1 / np.sqrt(1 + 2 * psi / ion_ratio)
    electrons = np.exp(-psi) * factor(chi) / edge_factor
    return [slope, ions - electrons]

end = wall_distance(1.0)
path = solve_ivp(poisson, (0, end), [eta, -np.sqrt(2 * field_energy(eta))],
                 rtol=1e-9, atol=1e-11, max_step=0.05)
assert path.success
assert abs(path.y[0, -1] - 1.0) < 1e-4
assert abs(path.y[1, -1] + np.sqrt(2 * field_energy(1.0))) < 1e-4

field_unit = Te / debye / 100          # V/cm
wall_field = np.sqrt(2 * field_energy(eta)) * field_unit
plain_energy = np.sqrt(1 + 2 * eta) - 1 - (1 - np.exp(-eta))
plain_field = np.sqrt(2 * plain_energy) * field_unit
width_um = wall_distance(1.0 / Te) * debye * 1e6

# ---------- neglected effects ----------
gas_cm = (pressure_mTorr * 1e-3 * const.torr / (const.k * gas_K)) * 1e-6
path_en = 1 / (gas_cm * sigma_en_cm2)
path_in = 1 / (gas_cm * sigma_in_cm2)
tail_speed = np.sqrt(2 * eta * T_joule / const.m_e)
coulomb_log = np.log(12 * np.pi * n0 * debye**3)
coulomb_rate = (n0 * const.e**4 * coulomb_log
                / (4 * np.pi * const.epsilon_0**2 * const.m_e**2 * tail_speed**3))
path_ee_cm = tail_speed / coulomb_rate * 100

# ---------- printed results ----------
print(f"Electron temperature: {Te:.1f} eV")
print(f"Edge density n0: {n0_cm:.2e} cm^-3")
print(f"Gas: {pressure_mTorr:.0f} mTorr, {gas_K:.0f} K")
print(f"Ion/electron mass ratio: {mass_ratio:.0f}")
print(f"Floating drop eta: {eta:.4f}")
print(f"Floating drop V_w: {eta * Te:.2f} V")
print(f"M u0^2/T at edge: {ion_ratio:.5f}")
print(f"Ion edge speed: {u0 / 1000:.3f} km/s")
print(f"Ion current density: {const.e * n0 * u0 / 10:.2f} mA/cm^2")
print(f"Debye length: {debye * 1e6:.1f} um")
print(f"F at edge: {edge_factor:.5f}")
print(f"Missing fraction at edge: {100 * (1 - edge_factor):.3f} %")
print(f"F at wall: {factor(0.0):.4f}")
print(f"F(wall)/F(edge): {factor(0.0) / edge_factor:.5f}")
print("F(wall)/F(edge) for other wall drops:")
for drop in (0.5, 1.0, 2.0, 4.0):
    print(f"  eta={drop:.1f}: {wall_ratio_from_velocities(drop):.4f}")
print("V above wall | distance um | F/F(edge) | n_e cm^-3")
for volts in (0.0, 0.1, 0.5, 1.0, 3.0, 6.0, 9.0, 12.0):
    chi = volts / Te
    psi = eta - chi
    ratio = factor(chi) / edge_factor
    distance = wall_distance(psi) * debye * 1e6
    print(f"  {volts:5.1f} | {distance:7.2f} | {ratio:.4f} |"
          f" {n0_cm * np.exp(-psi) * ratio:.3e}")
for target in (0.90, 0.99):
    chi = brentq(lambda c: factor(c) / edge_factor - target, 0, eta)
    distance = wall_distance(eta - chi) * debye * 1e6
    print(f"Ratio {target:.2f} reached at: {chi * Te:.2f} V, {distance:.1f} um")
ion_wall = n0_cm / np.sqrt(1 + 2 * eta / ion_ratio)
print(f"Ion density at wall: {ion_wall:.3e} cm^-3")
print(f"Plain Boltzmann n_e at wall: {n0_cm * np.exp(-eta):.3e} cm^-3")
print(f"Wall field, corrected: {wall_field:.1f} V/cm")
print(f"Wall field, plain Boltzmann: {plain_field:.1f} V/cm")
print(f"Field change by correction: {100 * (wall_field / plain_field - 1):.3f} %")
print(f"Orbit test, largest density error: {100 * orbit_error:.2f} %")
print(f"Orbit test, last-cell ratio: {orbit_density[-1] / plain_density[-1]:.3f}")
print(f"Sheath width to 1 V below edge: {width_um:.0f} um")
print(f"Rough cross section e-neutral: {sigma_en_cm2:.0e} cm^2")
print(f"Rough cross section ion-neutral: {sigma_in_cm2:.0e} cm^2")
print(f"Electron-neutral free path: {path_en:.1f} cm")
print(f"Ion-neutral free path: {path_in * 10:.1f} mm")
print(f"Coulomb logarithm: {coulomb_log:.1f}")
print(f"Tail Coulomb relaxation length: {path_ee_cm:.0f} cm")
print(f"Chamber size: {chamber_cm:.0f} cm")
for tail, refl in ((tail_try, 0.0), (1.0, refl_try)):
    drop = floating_drop(mass_ratio, tail, refl)
    ratio = factor(0.0, tail, refl) / factor(drop, tail, refl)
    print(f"s={tail:.1f}, R={refl:.1f}: V_w={drop * Te:.2f} V, wall ratio={ratio:.4f}")
    print(f"  wall n_e={n0_cm * np.exp(-drop) * ratio:.3e} cm^-3")
print("PASS")
```

Output:

```
Electron temperature: 3.0 eV
Edge density n0: 1.00e+11 cm^-3
Gas: 10 mTorr, 400 K
Ion/electron mass ratio: 72824
Floating drop eta: 4.6807
Floating drop V_w: 14.04 V
M u0^2/T at edge: 0.99879
Ion edge speed: 2.690 km/s
Ion current density: 4.31 mA/cm^2
Debye length: 40.7 um
F at edge: 0.99889
Missing fraction at edge: 0.111 %
F at wall: 0.5000
F(wall)/F(edge): 0.50055
F(wall)/F(edge) for other wall drops:
  eta=0.5: 0.5943
  eta=1.0: 0.5427
  eta=2.0: 0.5116
  eta=4.0: 0.5012
V above wall | distance um | F/F(edge) | n_e cm^-3
    0.0 |    0.00 | 0.5006 | 4.642e+08
    0.1 |    0.87 | 0.6025 | 5.777e+08
    0.5 |    4.37 | 0.7189 | 7.876e+08
    1.0 |    8.83 | 0.7938 | 1.027e+09
    3.0 |   27.80 | 0.9224 | 2.325e+09
    6.0 |   61.09 | 0.9783 | 6.703e+09
    9.0 |  105.73 | 0.9939 | 1.851e+10
   12.0 |  188.50 | 0.9988 | 5.056e+10
Ratio 0.90 reached at: 2.44 V, 22.3 um
Ratio 0.99 reached at: 7.85 V, 86.5 um
Ion density at wall: 3.105e+10 cm^-3
Plain Boltzmann n_e at wall: 9.273e+08 cm^-3
Wall field, corrected: 1157.5 V/cm
Wall field, plain Boltzmann: 1154.7 V/cm
Field change by correction: 0.235 %
Orbit test, largest density error: 0.46 %
Orbit test, last-cell ratio: 0.651
Sheath width to 1 V below edge: 261 um
Rough cross section e-neutral: 1e-15 cm^2
Rough cross section ion-neutral: 1e-14 cm^2
Electron-neutral free path: 4.1 cm
Ion-neutral free path: 4.1 mm
Coulomb logarithm: 12.4
Tail Coulomb relaxation length: 2432 cm
Chamber size: 20 cm
s=0.5, R=0.0: V_w=11.97 V, wall ratio=0.2509
  wall n_e=4.635e+08 cm^-3
s=1.0, R=0.2: V_w=13.37 V, wall ratio=0.6007
  wall n_e=6.962e+08 cm^-3
PASS
```
